**Haydock recursion: band edges, terminators and gap oscillations**

The program computes diagonal coefficients $a_n$ and links $b_n$ of the mass-weighted dynamical matrix, whose eigenvalues are $\lambda=\omega^2$ in units of $K/m$. For a gapless band it asserts that the means of the last ten $a_n$ and $b_n$ lie within 0.2 and 0.1 $K/m$ of the band centre and one quarter of the band width, respectively. For an fcc crystal it compares the terminated Green function with a Brillouin-zone sum, and that of a heavy substitutional atom with the mass-defect formula; the largest differences at level 22 are $3.5\times10^{-5}$ and $6.0\times10^{-6}\,m/K$. For a diatomic chain with unequal bands it asserts that the one-gap map, started from the band edges and the light-atom diagonal element, reproduces 300 levels of direct recursion. It also asserts that $a_n$ stays within half a gap width of the midpoint of the outer edges and keeps oscillating. The Fourier peak, 0.4561 cycles per level, agrees with $1-w$, where $w$ is the fraction of recursion-chain states below the gap. The output also shows the false weight that a one-band terminator puts into the gap.

## Numerical check

```python
"""Haydock recursion for local vibrational densities of states.

Result under test: with D the mass-weighted dynamical matrix, lam = omega^2,
and recursion coefficients a_n (diagonal), b_n (link n-1 to n):
  * one band [lo, hi]: a_n -> (lo+hi)/2, b_n -> (hi-lo)/4, and the tail of the
    continued fraction is t = (lam-a-sqrt((lam-a)^2-4b^2))/2;
  * a gap prevents convergence. For one-gap tails a_n = sigma - nu_n, with
    sigma half the sum of the four edges and nu_n confined to the gap.
Units: spring constant K = 1, reference mass m = 1, so lam is in K/m.
"""
import numpy as np
from scipy.linalg import eigvalsh_tridiagonal


def haydock(apply_d, start, levels):
    """Return a[0..levels], b[0..levels] (b[0] unused) and the basis."""
    current = start / np.linalg.norm(start)
    previous = np.zeros_like(current)
    a, b, basis, link = [], [1.0], [], 0.0
    for n in range(levels + 1):
        basis.append(current)
        new = apply_d(current) - link * previous
        a.append(current @ new)
        new = new - a[-1] * current
        link = np.linalg.norm(new)
        if n < levels:
            b.append(link)
        previous, current = current, new / link
    return np.array(a), np.array(b), np.array(basis)


def orthogonality_error(basis):
    return np.abs(basis @ basis.T - np.eye(len(basis))).max()


def green(z, a, b, tail):
    """Continued fraction closed by tail = b_{N+1}^2 G_{N+1}."""
    for n in range(len(a) - 1, -1, -1):
        g = 1.0 / (z - a[n] - tail)
        tail = b[n]**2 * g
    return g


def band_tail(z, lo, hi):
    """Square-root terminator of a single band."""
    return (z - (lo + hi) / 2 - np.sqrt(z - lo) * np.sqrt(z - hi)) / 2


# ---- terminator against quadrature of its semicircular density
phi = (np.arange(4000) + 0.5) * np.pi / 4000
z_test = 1.3 + 0.2j
semicircle = np.mean(2 * np.sin(phi)**2 / (z_test - 4 - 4 * np.cos(phi)))
assert abs(band_tail(z_test, 0, 8) - 4 * semicircle) < 1e-10

# ---- fcc crystal, nearest-neighbour central springs
SIZE, LEVELS, MASS_RATIO = 48, 22, 3.0
primitive = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
shifts = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 1],
                   [1, -1, 0], [1, 0, -1], [0, 1, -1]])
bonds = shifts @ primitive / np.sqrt(2)
assert SIZE > 2 * LEVELS + 1      # closed walks cannot wrap around


def fcc_apply(flat, site_scale=1.0):
    u = flat.reshape(3, SIZE, SIZE, SIZE).copy()
    u[:, 0, 0, 0] *= site_scale
    out = np.zeros_like(u)
    for s, e in zip(shifts, bonds):
        p = np.tensordot(e, u, axes=1)
        r = (2 * p - np.roll(p, tuple(s), (0, 1, 2))
             - np.roll(p, tuple(-s), (0, 1, 2)))
        for i in range(3):
            if e[i] != 0:
                out[i] += e[i] * r
    out[:, 0, 0, 0] *= site_scale
    return out.ravel()


start = np.zeros(3 * SIZE**3)
start[0] = 1.0
a_host, b_host, basis = haydock(fcc_apply, start, LEVELS)
orth_host = orthogonality_error(basis)
scale = 1 / np.sqrt(MASS_RATIO)
a_imp, b_imp, basis = haydock(lambda v: fcc_apply(v, scale), start, LEVELS)
orth_imp = orthogonality_error(basis)
del basis
assert max(orth_host, orth_imp) < 1e-10


def fcc_bloch(f1, f2, f3):
    f = np.array(np.meshgrid(f1, f2, f3, indexing="ij")).reshape(3, -1)
    weight = 2 * (1 - np.cos(2 * np.pi * shifts @ f))
    outer = np.einsum("bi,bj->bij", bonds, bonds).reshape(6, 9)
    return np.linalg.eigvalsh((weight.T @ outer).reshape(-1, 3, 3))


centred = np.arange(12) / 12
lam_centred = fcc_bloch(centred, centred, centred)
LO, HI = lam_centred.min(), lam_centred.max()
assert abs(LO) < 1e-12 and abs(HI - 8) < 1e-12
LO, HI = 0.0, 8.0
a_lim, b_lim = (LO + HI) / 2, (HI - LO) / 4
# interior van Hove singularities leave a slowly decaying ripple at finite n
for a_set, b_set in ((a_host, b_host), (a_imp, b_imp)):
    assert abs(a_set[-10:].mean() - a_lim) < 0.2
    assert abs(b_set[-10:].mean() - b_lim) < 0.1

grid = (np.arange(60) + 0.5) / 60
lam_zone = fcc_bloch(grid[:30], grid, grid).ravel()   # inversion halves it
ETA = 0.5
z_line = np.linspace(-0.5, 8.5, 37) + 1j * ETA
g_zone = np.array([np.mean(1 / (z - lam_zone)) for z in z_line])
errors = {}
for n in (6, 12, 22):
    cut = (a_host[:n + 1], b_host[:n + 1])
    errors[n] = (
        np.abs(green(z_line, *cut, 0.0) - g_zone).max(),
        np.abs(green(z_line, *cut, band_tail(z_line, LO, HI)) - g_zone).max())
assert errors[22][1] < 2e-3
assert errors[12][1] < 0.5 * errors[12][0]
g_imp_zone = (MASS_RATIO * g_zone
              / (1 + z_line * (MASS_RATIO - 1) * g_zone))
g_imp_rec = green(z_line, a_imp, b_imp, band_tail(z_line, LO, HI))
imp_error = np.abs(g_imp_rec - g_imp_zone).max()
assert imp_error < 5e-3


def fcc_density(lam, a, b):
    z = np.asarray(lam) + 1e-12j
    return -green(z, a, b, band_tail(z, LO, HI)).imag / np.pi


lam_q = 4 - 4 * np.cos(phi)
step = 4 * np.sin(phi) * np.pi / len(phi)
rho_host = fcc_density(lam_q, a_host, b_host)
rho_imp = fcc_density(lam_q, a_imp, b_imp)
norm_host, norm_imp = rho_host @ step, rho_imp @ step
assert abs(norm_host - 1) < 0.01 and abs(norm_imp - 1) < 0.01
zero_host = 0.5 * (np.sqrt(lam_q) * rho_host) @ step
zero_imp = 0.5 * (np.sqrt(lam_q) * rho_imp) @ step
zero_zone = 0.5 * np.sqrt(np.abs(lam_zone)).mean()
assert abs(zero_host - zero_zone) < 0.005
low = lam_q < 2
low_host, low_imp = rho_host[low] @ step[low], rho_imp[low] @ step[low]
low_zone = np.mean(lam_zone < 2)
assert abs(low_host - low_zone) < 0.01

# ---- period-two coefficients: edge formula against a diagonalized ring
pa, pb = np.array([0.7, 1.6]), np.array([0.5, 0.9])
ring = np.diag(np.tile(pa, 100))
for i in range(200):
    j = (i + 1) % 200
    ring[i, j] = ring[j, i] = pb[i % 2]
ev = np.linalg.eigvalsh(ring)


def period_two_edges(a1, a2, b1, b2):
    return np.sort([(a1 + a2) / 2 + s * np.sqrt((a1 - a2)**2 / 4
                    + (b1 + t * b2)**2) for s in (-1, 1) for t in (-1, 1)])


assert np.allclose(ev[[0, 99, 100, 199]], period_two_edges(*pa, *pb),
                   atol=1e-10)

# ---- diatomic chain, optional springs between neighbouring heavy atoms
HEAVY, LIGHT, K2 = 2.0, 1.0, 0.2


def chain_matrix(cells, k2):
    d = np.zeros((2 * cells, 2 * cells))
    for j in range(cells):
        h, l, h2 = 2 * j, 2 * j + 1, (2 * j + 2) % (2 * cells)
        for p, q, k in ((h, l, 1.0), (l, h2, 1.0), (h, h2, k2)):
            d[p, p] += k
            d[q, q] += k
            d[p, q] -= k
            d[q, p] -= k
    root = np.sqrt(np.tile([HEAVY, LIGHT], cells))
    return d / np.outer(root, root)


def chain_bloch(q, k2):
    d = np.zeros((len(q), 2, 2), complex)
    d[:, 0, 0] = (2 + 2 * k2 * (1 - np.cos(q))) / HEAVY
    d[:, 1, 1] = 2 / LIGHT
    d[:, 0, 1] = -(1 + np.exp(-1j * q)) / np.sqrt(HEAVY * LIGHT)
    d[:, 1, 0] = d[:, 0, 1].conj()
    return d


def chain_edges(k2):
    w = np.linalg.eigvalsh(chain_bloch(np.linspace(0, np.pi, 401), k2))
    return np.array([w[:, 0].min(), w[:, 0].max(),
                     w[:, 1].min(), w[:, 1].max()])


d2 = chain_matrix(100, 0.0)
a_two, b_two, _ = haydock(lambda v: d2 @ v, np.eye(200)[0], 40)
edges_two = chain_edges(0.0)
assert np.allclose(a_two[2:], a_two[:-2], atol=1e-10)
assert np.allclose(b_two[2:], b_two[2], atol=1e-10)
assert np.allclose(period_two_edges(a_two[2], a_two[3], b_two[3], b_two[4]),
                   edges_two, atol=1e-7)

DEPTH = 300
d1 = chain_matrix(700, K2)
a_gap, b_gap, basis = haydock(lambda v: d1 @ v, np.eye(1400)[0], DEPTH)
orth_gap = orthogonality_error(basis)
assert orth_gap < 1e-10
edges = chain_edges(K2)
gap = edges[2] - edges[1]

# one-gap map, started from the edges and the light-atom diagonal element
poly = np.poly(edges)
sigma, e3 = edges.sum() / 2, -poly[3]
c = (poly[2] - sigma**2) / 2
nu = [2 / LIGHT]
a_map = [sigma - nu[0]]
q_const = [np.nan, nu[0] * a_map[0]]
b_sq = [np.nan, (q_const[1] - c) / 2]
for n in range(1, DEPTH + 1):
    nu.append((2 * sigma * q_const[n] - e3) / (4 * b_sq[n]) - nu[n - 1])
    a_map.append(sigma - nu[n])
    q_const.append(2 * nu[n] * a_map[n] - q_const[n])
    b_sq.append((q_const[n + 1] - c) / 2)
a_map = np.array(a_map)
b_map = np.sqrt(np.array(b_sq[:DEPTH + 1]))
b_map[1] *= np.sqrt(2)            # the bulk atom has two equivalent sides
map_error = max(np.abs(a_map - a_gap).max(),
                np.abs(b_map[1:] - b_gap[1:]).max())
assert map_error < 1e-8
centre = (edges[0] + edges[3]) / 2
assert np.all(np.abs(a_gap - centre) < gap / 2 + 1e-9)
assert np.ptp(a_gap[-150:]) > 0.99 * gap      # no decay with depth


def chain_fraction_below(e):
    """Fraction of recursion-chain states below the gap, from edges only."""
    cosines = np.cos(phi)
    x = (e[1] + e[2]) / 2 + (e[2] - e[1]) / 2 * cosines
    h = 1 / np.sqrt((x - e[0]) * (e[3] - x))
    zero = np.mean(x * h) / np.mean(h)
    x = (e[0] + e[1]) / 2 + (e[1] - e[0]) / 2 * cosines
    below = np.mean((zero - x) / np.sqrt((e[2] - x) * (e[3] - x)))
    x = (e[2] + e[3]) / 2 + (e[3] - e[2]) / 2 * cosines
    above = np.mean((x - zero) / np.sqrt((x - e[0]) * (x - e[1])))
    assert abs(below + above - 1) < 1e-8
    return below


fraction = chain_fraction_below(edges)
ritz = eigvalsh_tridiagonal(a_gap[:DEPTH], b_gap[1:DEPTH])
count = int(np.sum(ritz < (edges[1] + edges[2]) / 2))
assert abs(count - DEPTH * fraction) < 2
signal = (a_gap[1:] - a_gap[1:].mean()) * np.hanning(DEPTH)
freqs = np.arange(0.02, 0.5, 1e-4)
power = np.abs(np.exp(-2j * np.pi * np.outer(freqs, np.arange(DEPTH)))
               @ signal)
peak = freqs[power.argmax()]
assert abs(peak - min(fraction, 1 - fraction)) < 1e-3
weak = np.array([0, 1.69, 1.71, 3.0])
weak_fraction = chain_fraction_below(weak)
weak_bragg = 1 - np.arccos((1.70 - 1.5) / 1.5) / np.pi
assert abs(weak_fraction - weak_bragg) < 1e-3


def two_band_tail(z, n):
    root = np.prod([np.sqrt(z - e) for e in edges], axis=0)
    return (z**2 - sigma * z + q_const[n] - root) / (2 * (z - nu[n - 1]))


z_chain = np.linspace(-0.2, 3.2, 35) + 0.05j
bloch = chain_bloch(2 * np.pi * np.arange(4000) / 4000, K2)
g_chain = np.array([np.mean((z - bloch[:, 1, 1]) / (
    (z - bloch[:, 0, 0]) * (z - bloch[:, 1, 1])
    - np.abs(bloch[:, 0, 1])**2)) for z in z_chain])
two_band_error = np.abs(green(z_chain, a_gap[:6], b_gap[:6],
                              two_band_tail(z_chain, 6)) - g_chain).max()
assert two_band_error < 1e-8

z_gap = edges[1] + gap * (np.arange(4000) + 0.5) / 4000 + 1e-12j
leak = {}
for n in (5, 20):
    g = green(z_gap, a_gap[:n + 1], b_gap[:n + 1],
              band_tail(z_gap, edges[0], edges[3]))
    leak[n] = -g.imag.mean() * gap / np.pi
g = green(z_gap, a_gap[:6], b_gap[:6], two_band_tail(z_gap, 6))
leak_two = abs(g.imag.mean()) * gap / np.pi
assert leak[5] > 1e-4 and leak_two < 1e-6

# ---- report
print("lam and coefficients in K/m, omega in sqrt(K/m)")
print(f"fcc: cluster {SIZE}^3 atoms, last level {LEVELS}, "
      f"impurity mass ratio {MASS_RATIO:.0f}")
print(f"fcc band edges {LO:.1f} {HI:.1f}; limits a={a_lim:.1f} b={b_lim:.1f}")
print("n, host a_n, host b_n, impurity a_n, impurity b_n (b_0 undefined)")
for n in (0, 1, 2, 3, 5, 10, 15, 20, 21, 22):
    bh, bi = (f"{b_host[n]:.4f}", f"{b_imp[n]:.4f}") if n else ("-", "-")
    print(f"{n:3d} {a_host[n]:.4f} {bh} {a_imp[n]:.4f} {bi}")
print(f"mean of last 10: host a={a_host[-10:].mean():.4f} "
      f"b={b_host[-10:].mean():.4f}; impurity a={a_imp[-10:].mean():.4f} "
      f"b={b_imp[-10:].mean():.4f}")
print(f"max error of G (m/K) at Im lam = {ETA} K/m: last n, cut, terminated")
for n, (cut_err, term_err) in errors.items():
    print(f"{n:3d} {cut_err:.2e} {term_err:.2e}")
print(f"impurity G, max error against defect formula {imp_error:.2e} m/K")
print(f"norm of density: host {norm_host:.5f}, impurity {norm_imp:.5f}")
print(f"weight below lam=2: host {low_host:.4f}, zone sum {low_zone:.4f}, "
      f"impurity {low_imp:.4f}")
print(f"zero-point energy per mode, hbar sqrt(K/m): host {zero_host:.4f}, "
      f"zone sum {zero_zone:.4f}, impurity {zero_imp:.4f}")
print("omega, g_host, g_impurity (g in sqrt(m/K))")
for om in (0.4, 0.8, 1.2, 1.6, 2.0, 2.4):
    gh = 2 * om * fcc_density(om**2, a_host, b_host)
    gi = 2 * om * fcc_density(om**2, a_imp, b_imp)
    print(f"{om:.1f} {gh:.4f} {gi:.4f}")
print(f"chain: heavy mass {HEAVY:.0f}, light mass {LIGHT:.0f}, K = 1")
print("K2=0: edges", np.round(np.abs(edges_two), 4), "a_0..a_3",
      np.round(a_two[:4], 4), f"b_1={b_two[1]:.4f} b_2={b_two[2]:.4f}")
print(f"K2={K2}: edges", np.round(np.abs(edges), 4), f"gap {gap:.4f}")
print("n, a_n, b_n from recursion; a_n from one-gap map")
for n in (1, 2, 3, 4, 5, 6, 299, 300):
    print(f"{n:3d} {a_gap[n]:.5f} {b_gap[n]:.5f} {a_map[n]:.5f}")
print(f"largest map-recursion difference, n<=300: {map_error:.1e} K/m")
print(f"a_n range, last 150: {a_gap[-150:].min():.4f} to "
      f"{a_gap[-150:].max():.4f}; centre {centre:.4f}")
print(f"chain fraction below gap w={fraction:.5f}; count {count} of {DEPTH}")
print(f"Fourier peak {peak:.4f} cycles per level; 1-w={1-fraction:.4f}")
print(f"weak gap 1.69-1.71 in band 0-3: w={weak_fraction:.5f}, "
      f"Bragg value {weak_bragg:.5f}")
print(f"false weight in gap, one-band tail: n=5 {leak[5]:.2e}, "
      f"n=20 {leak[20]:.2e}; two-band tail n=5 {leak_two:.1e}")
print(f"two-band tail, max error of G {two_band_error:.1e} m/K")
print(f"worst basis overlap error {max(orth_host, orth_imp, orth_gap):.1e}")
print("all assertions hold")
```

Output:

```
lam and coefficients in K/m, omega in sqrt(K/m)
fcc: cluster 48^3 atoms, last level 22, impurity mass ratio 3
fcc band edges 0.0 8.0; limits a=4.0 b=2.0
n, host a_n, host b_n, impurity a_n, impurity b_n (b_0 undefined)
  0 4.0000 - 1.3333 -
  1 4.5000 2.0000 4.5000 1.1547
  2 3.6071 1.8708 3.6071 1.8708
  3 4.0603 1.9381 4.0603 1.9381
  5 3.9664 1.9786 3.9664 1.9786
 10 4.0155 2.0278 4.0155 2.0278
 15 4.0006 1.9804 4.0006 1.9804
 20 3.9714 2.0042 3.9714 2.0042
 21 4.0052 1.9885 4.0052 1.9885
 22 4.0102 2.0109 4.0102 2.0109
mean of last 10: host a=4.0037 b=2.0012; impurity a=4.0037 b=2.0012
max error of G (m/K) at Im lam = 0.5 K/m: last n, cut, terminated
  6 1.50e-01 6.74e-03
 12 3.21e-02 9.30e-04
 22 2.58e-03 3.47e-05
impurity G, max error against defect formula 6.00e-06 m/K
norm of density: host 1.00000, impurity 1.00000
weight below lam=2: host 0.1634, zone sum 0.1632, impurity 0.8632
zero-point energy per mode, hbar sqrt(K/m): host 0.9642, zone sum 0.9642, impurity 0.5422
omega, g_host, g_impurity (g in sqrt(m/K))
0.4 0.0191 0.0766
0.8 0.0864 1.1022
1.2 0.2587 0.7123
1.6 0.6648 0.1784
2.0 0.6127 0.0637
2.4 0.3382 0.0713
chain: heavy mass 2, light mass 1, K = 1
K2=0: edges [0. 1. 2. 3.] a_0..a_3 [1. 2. 1. 2.] b_1=1.0000 b_2=0.7071
K2=0.2: edges [0.  1.4 2.  3. ] gap 0.6000
n, a_n, b_n from recursion; a_n from one-gap map
  1 1.78824 1.00995 1.78824
  2 1.24157 0.79660 1.24157
  3 1.69941 0.64572 1.69941
  4 1.35719 0.86785 1.35719
  5 1.54924 0.60654 1.54924
  6 1.51735 0.89974 1.51735
299 1.69586 0.64419 1.69586
300 1.36125 0.86939 1.36125
largest map-recursion difference, n<=300: 2.6e-13 K/m
a_n range, last 150: 1.2000 to 1.7998; centre 1.5000
chain fraction below gap w=0.54393; count 163 of 300
Fourier peak 0.4561 cycles per level; 1-w=0.4561
weak gap 1.69-1.71 in band 0-3: w=0.54257, Bragg value 0.54257
false weight in gap, one-band tail: n=5 4.33e-02, n=20 3.03e-03; two-band tail n=5 3.2e-11
two-band tail, max error of G 4.8e-14 m/K
worst basis overlap error 6.3e-15
all assertions hold
```
